# At what temperature are half the donors in a crystal paired?: a program that tests the result

```python
"""Half association of donor-partner pairs in a dilute crystal.
Result under test: T_half = G / (k ln(2 N/c)) for equal totals c on N sites.
G: binding free energy per pair, including the entropy of its orientations.
The paired fraction a obeys a/(1-a)^2 = (c/N) exp(G/kT).
An exact lattice-chain transfer matrix supplies the independent test.
Energies are in eV, densities in cm^-3, temperatures in K, unless stated.
Material-like inputs are rough model values for heavily doped silicon.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k = const.k / const.e
sites, total, binding = 5e22, 1e18, 1.0
conc = total / sites


def paired_fraction(temp, orientations=1):
    strength = conc * orientations * np.exp(binding / (k * temp))
    return (2*strength + 1 - np.sqrt(4*strength + 1)) / (2*strength)


def temperature_at(fraction, orientations=1):
    argument = fraction / ((1-fraction)**2 * conc * orientations)
    return binding / (k * np.log(argument))


def chain_association(b, second=0.0, both=False):
    """Exact associated donor fraction on an infinite chain.

    Site states: 0 empty, 1 donor, 2 partner. b and second are the first
    and second binding energies over kT; both allows DA and AD to bind.
    """
    def bound(left, right):
        return (left, right) == (1, 2) or (both and (left, right) == (2, 1))

    def probabilities(log_activity):
        activity = np.exp(log_activity)
        weight = np.zeros((3, 3, 3))
        for i, j, m in itertools.product(range(3), repeat=3):
            exponent = b * bound(j, m)
            if bound(i, j) and bound(j, m):
                exponent += second - b
            weight[i, j, m] = (activity if m else 1.0) * np.exp(exponent)
        right, left = np.ones((3, 3)), np.ones((3, 3))
        for _ in range(100):
            right = np.einsum('ijm,jm->ij', weight, right)
            right /= right.sum()
            left = np.einsum('ij,ijm->jm', left, weight)
            left /= left.sum()
        prob = left[:, :, None] * weight * right[None, :, :]
        return prob / prob.sum()

    def mismatch(log_activity):
        return probabilities(log_activity)[:, 1, :].sum() / conc - 1

    root = brentq(mismatch, np.log(conc*1e-4), np.log(conc*2), xtol=1e-13)
    prob = probabilities(root)
    associated = sum(prob[i, 1, m] for i in range(3) for m in range(3)
                     if bound(i, 1) or bound(1, m))
    return associated / prob[:, 1, :].sum()


def with_triples(pair_constant, triple_constant):
    """Associated fraction when DA, D2A and DA2 form (site-fraction units)."""
    free = brentq(lambda f: (f + pair_constant*f**2
                             + 3*triple_constant*f**3)/conc - 1,
                  0, conc, xtol=1e-18)
    return 1 - free/conc


# Ideal pairing against the exact chain
t_half = temperature_at(0.5)
t90, t10 = temperature_at(0.9), temperature_at(0.1)
for temp in (t90, 800.0, t_half, 1200.0, t10):
    exact = chain_association(binding/(k*temp))
    assert abs(exact - paired_fraction(temp)) < 2e-4
exact_half = chain_association(binding/(k*t_half))
assert abs(exact_half - 0.5) < 2e-4
assert abs(chain_association(binding/(k*t90)) - 0.9) < 2e-4
assert abs(chain_association(binding/(k*t10)) - 0.1) < 2e-4
t_two = temperature_at(0.5, 2)
exact_two = chain_association(binding/(k*t_two), both=True)
assert abs(exact_two - 0.5) < 2e-4
slope = -binding / (6*k*t_half**2)
slope_exact = (chain_association(binding/(k*(t_half+5)))
               - chain_association(binding/(k*(t_half-5)))) / 10
assert abs(slope_exact/slope - 1) < 0.01

# Triples: exact chain distinguishes the triple law from pairs alone
b_test = binding/(k*t_two)
second_test = 0.7*b_test
exact_triple = chain_association(b_test, second_test, True)
law_triple = with_triples(2*np.exp(b_test), np.exp(b_test+second_test))
assert abs(exact_triple - law_triple) < 5e-4
assert abs(exact_triple - 0.5) > 3e-3
pair_k = np.exp(binding/(k*t_half))
triple_weak = with_triples(pair_k, pair_k*np.exp(0.5/(k*t_half)))
triple_equal = with_triples(pair_k, pair_k*np.exp(1.0/(k*t_half)))

# Count nearest neighbours in a periodic diamond crystal
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack((fcc, fcc + 0.25))
cells = np.array(list(itertools.product(range(3), repeat=3)))
points = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
delta = points[:, None, :] - points[None, :, :]
delta -= 3*np.round(delta/3)
distance = np.sqrt((delta**2).sum(axis=2))
np.fill_diagonal(distance, np.inf)
shortest = distance.min()
neighbours = (distance < shortest + 1e-8).sum(axis=1)
assert np.all(neighbours == 4)
z = int(neighbours[0])
t_oriented = temperature_at(0.5, z)
spacing_cm = shortest * (8/sites)**(1/3)

# Charge states and screening, with free donors and partners at c/2 each
gap, donor_depth, partner_level = 0.8, 0.05, 0.4
mass_e, mass_h, permittivity = 1.1, 0.9, 11.7


def band_density(mass, temp):
    return 2*(2*np.pi*mass*const.m_e*const.k*temp/const.h**2)**1.5 * 1e-6


def charge_state(temp):
    """Fermi level, electrons, holes, charged fractions of donor, partner."""
    kt = k*temp

    def parts(fermi):
        n = band_density(mass_e, temp)*np.exp((fermi-gap)/kt)
        p = band_density(mass_h, temp)*np.exp(-fermi/kt)
        plus = 1/(1 + 2*np.exp((fermi-(gap-donor_depth))/kt))
        minus = 1/(1 + 2*np.exp((partner_level-fermi)/kt))
        return n, p, plus, minus

    def net_charge(fermi):
        n, p, plus, minus = parts(fermi)
        return (p - n + total/2*(plus-minus)) / total
    fermi = brentq(net_charge, 0, gap)
    return (fermi,) + parts(fermi)


def screening(temp):
    """Screening length in m and loss of pair binding in eV."""
    _, n, p, plus, minus = charge_state(temp)
    charges = (n + p + total/2*(plus+minus))*1e6
    eps = permittivity*const.epsilon_0
    length = np.sqrt(eps*const.k*temp/(const.e**2*charges))
    return length, const.e/(4*np.pi*eps*length)


fermi, n, p, plus, minus = charge_state(t_half)
eta = (fermi-gap)/(k*t_half)
integral = quad(lambda x: np.sqrt(x)/(1+np.exp(x-eta)), 0, 60)[0]
n_fermi = band_density(mass_e, t_half)*2/np.sqrt(np.pi)*integral
assert abs(n/n_fermi - 1) < 0.01
length, loss = screening(t_half)
eps = permittivity*const.epsilon_0
# Charging an ion against its screening cloud; the cloud is linear in charge
cloud = quad(lambda r: -const.e*np.exp(-r)/(4*np.pi*eps*length), 0, 50)[0]
charging = quad(lambda charge: charge*cloud, 0, 1)[0]
assert abs(-2*charging/loss - 1) < 1e-8
log_half = np.log(2/conc)
t_charge = binding/(k*(log_half-np.log(plus*minus)))
t_screen = (binding-loss)/(k*log_half)


def combined_balance(temp):
    _, _, _, positive, negative = charge_state(temp)
    return (binding-screening(temp)[1]
            - k*temp*(log_half-np.log(positive*negative)))


t_combined = brentq(combined_balance, 500, 1100)

# Kinetics: neighbour-distance capture and thermally activated hops
barrier, attempt, depth_cm = 0.4, 1e13, 1e-4


def diffusion(temp):
    return z*spacing_cm**2*attempt*np.exp(-barrier/(k*temp))/6


def capture(temp):
    return 4*np.pi*spacing_cm*diffusion(temp)


relax = 1/(1.5*capture(t_half)*total)
escape = depth_cm**2/(0.5*diffusion(t_half))
room_life = 1/(capture(300)*sites*np.exp(-binding/(k*300)))
history = solve_ivp(lambda t, y: (1-y)**2 - 0.5*y, (0, 1), [0.5001],
                    rtol=1e-10, atol=1e-13)
decay = -np.log((history.y[0, -1]-0.5)/1e-4)
assert abs(decay - 1.5) < 1e-3


def show(label, value, unit='', form='.4g'):
    print(f'{label}: {value:{form}} {unit}'.rstrip())


show('Site density N', sites, 'cm^-3')
show('Total donors = total partners c', total, 'cm^-3')
show('Binding free energy G', binding, 'eV')
show('Logarithm ln(2N/c)', log_half, '', '.4f')
show('Thermal energy at half association', k*t_half, 'eV', '.5f')
show('Half-association temperature', t_half, 'K', '.1f')
show('Exact chain paired fraction there', exact_half, '', '.6f')
show('Temperature for 90 percent paired', t90, 'K', '.1f')
show('Temperature for 10 percent paired', t10, 'K', '.1f')
show('Slope of paired fraction at half', slope, 'K^-1', '.5f')
show('Exact chain slope', slope_exact, 'K^-1', '.5f')
show('Shift of T_half for +0.1 eV in G', 0.1/(k*log_half), 'K', '.1f')
show('Diamond neighbour orientations z', z)
show('T_half if G is per orientation', t_oriented, 'K', '.1f')
show('Per-orientation energy equivalent to G at T_half',
     binding-k*t_half*np.log(z), 'eV', '.4f')
show('T_half if H=1 eV, binding entropy=+1 k',
     binding/(k*(log_half-1)), 'K', '.1f')
show('T_half if H=1 eV, binding entropy=-1 k',
     binding/(k*(log_half+1)), 'K', '.1f')
show('Two-orientation chain T_half', t_two, 'K', '.1f')
show('Exact two-orientation fraction there', exact_two, '', '.6f')
show('Triple test, exact chain fraction', exact_triple, '', '.5f')
show('Triple test, mass-action fraction', law_triple, '', '.5f')
show('Associated at T_half with triples, G2=0.5 eV', triple_weak, '', '.4f')
show('Associated at T_half with triples, G2=1.0 eV', triple_equal, '', '.4f')
show('Rough gap near T_half', gap, 'eV')
show('Rough electron density-of-states mass', mass_e, 'electron masses')
show('Rough hole density-of-states mass', mass_h, 'electron masses')
show('Rough relative permittivity', permittivity)
show('Rough donor depth below conduction band', donor_depth, 'eV')
show('Rough partner level above valence band', partner_level, 'eV')
show('Fermi level above valence band at T_half', fermi, 'eV', '.3f')
show('Electron density at T_half', n, 'cm^-3', '.3g')
show('Hole density at T_half', p, 'cm^-3', '.3g')
show('Electron density error without degeneracy', 100*(n/n_fermi-1), '%',
     '.2f')
show('Charged fraction of free donors', plus, '', '.3f')
show('Charged fraction of free partners', minus, '', '.3f')
show('T_half with charge fractions fixed', t_charge, 'K', '.0f')
show('Screening length', length*1e9, 'nm', '.2f')
show('Binding loss from screening', loss, 'eV', '.4f')
show('T_half with screening loss fixed', t_screen, 'K', '.0f')
show('T_half with both, levels unscreened', t_combined, 'K', '.0f')
show('Nearest-neighbour distance', spacing_cm*1e7, 'nm', '.3f')
show('Rough partner migration barrier', barrier, 'eV')
show('Rough attempt frequency', attempt, 's^-1')
show('Free-partner diffusion at T_half', diffusion(t_half), 'cm^2/s', '.2g')
show('Pair relaxation time at T_half', relax, 's', '.2g')
show('Surface distance', depth_cm*1e4, 'um')
show('Diffusion time scale to surface at T_half', escape, 's', '.2g')
show('Equilibrium unpaired fraction at 300 K', 1-paired_fraction(300),
     '', '.2g')
show('Pair dissociation time at 300 K', room_life, 's', '.2g')
print('OK')
```

It prints:

```
Site density N: 5e+22 cm^-3
Total donors = total partners c: 1e+18 cm^-3
Binding free energy G: 1 eV
Logarithm ln(2N/c): 11.5129
Thermal energy at half association: 0.08686 eV
Half-association temperature: 1008.0 K
Exact chain paired fraction there: 0.500005
Temperature for 90 percent paired: 757.5 K
Temperature for 10 percent paired: 1329.6 K
Slope of paired fraction at half: -0.00190 K^-1
Exact chain slope: -0.00190 K^-1
Shift of T_half for +0.1 eV in G: 100.8 K
Diamond neighbour orientations z: 4
T_half if G is per orientation: 1145.9 K
Per-orientation energy equivalent to G at T_half: 0.8796 eV
T_half if H=1 eV, binding entropy=+1 k: 1103.8 K
T_half if H=1 eV, binding entropy=-1 k: 927.4 K
Two-orientation chain T_half: 1072.5 K
Exact two-orientation fraction there: 0.500009
Triple test, exact chain fraction: 0.50487
Triple test, mass-action fraction: 0.50474
Associated at T_half with triples, G2=0.5 eV: 0.5016
Associated at T_half with triples, G2=1.0 eV: 0.6667
Rough gap near T_half: 0.8 eV
Rough electron density-of-states mass: 1.1 electron masses
Rough hole density-of-states mass: 0.9 electron masses
Rough relative permittivity: 11.7
Rough donor depth below conduction band: 0.05 eV
Rough partner level above valence band: 0.4 eV
Fermi level above valence band at T_half: 0.396 eV
Electron density at T_half: 1.7e+18 cm^-3
Hole density at T_half: 1.38e+18 cm^-3
Electron density error without degeneracy: 0.34 %
Charged fraction of free donors: 0.967
Charged fraction of free partners: 0.323
T_half with charge fractions fixed: 915 K
Screening length: 3.88 nm
Binding loss from screening: 0.0317 eV
T_half with screening loss fixed: 976 K
T_half with both, levels unscreened: 898 K
Nearest-neighbour distance: 0.235 nm
Rough partner migration barrier: 0.4 eV
Rough attempt frequency: 1e+13 s^-1
Free-partner diffusion at T_half: 3.7e-05 cm^2/s
Pair relaxation time at T_half: 6.1e-08 s
Surface distance: 1 um
Diffusion time scale to surface at T_half: 0.00054 s
Equilibrium unpaired fraction at 300 K: 8.9e-07
Pair dissociation time at 300 K: 6.1e+09 s
OK
```
